# Modified effective-range theory and the Ramsauer minimum of argon: verification in Python

```python
# Modified effective-range theory for an electron and a polarizable atom.
# Result under test, for V -> -alpha/(2 r^4), in Hartree atomic units:
#   tan(delta_0) = -k [A + pi alpha k/3 + (4/3) alpha A k^2 ln k + O(k^2)]
#   tan(delta_l) = pi alpha k^2/((2l+3)(2l+1)(2l-1)) to leading order, l >= 1
#   for |A| << sqrt(alpha), A < 0, and no resonance near threshold in the
#   waves l >= 1: minimum at k = -8A/(3 pi alpha),
#   with cross section 4 pi A^2/9.
# k: wave number, A: scattering length, alpha: dipole polarizability,
# delta_l: phase shift, u: radial wave function times r.
# Argon: Hartree-Fock static exchange plus correlation-polarization potential.
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, inv
from scipy.special import eval_legendre, spherical_jn, spherical_yn
from pyscf import gto, scf, lib
from pyscf.dft import libxc

lib.num_threads(1)
pi = np.pi
EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0]


def wave_formula(l, k, alpha):
    return pi * alpha * k**2 / ((2*l + 3) * (2*l + 1) * (2*l - 1))


def scattering_tangent(potential, l, k, r_start, u, du):
    """Integrate the Schroedinger equation to r = 100/k and match."""
    span = np.log(100 / k / r_start)

    def rhs(s, y):
        f, df = y.reshape(2, -1)
        r = r_start * np.exp(s * span)
        ddf = (2*potential(r) + l*(l + 1)/r**2 - k**2) * f
        return np.concatenate([df * r * span, ddf * r * span])

    sol = solve_ivp(rhs, (0, 1), np.concatenate([u, du]),
                    method="DOP853", rtol=1e-12, atol=1e-12)
    assert sol.success
    f, df = sol.y[:, -1].reshape(2, -1)
    x = 100.0
    j, dj = spherical_jn(l, x), spherical_jn(l, x, True)
    y, dy = spherical_yn(l, x), spherical_yn(l, x, True)
    s, ds, c, dc = x*j, j + x*dj, -x*y, -y - x*dy
    return (k*f*ds - df*s) / (df*c - k*f*dc)


HIGH_WAVES = sum((2*l + 1) * wave_formula(l, 1.0, 1.0)**2
                 for l in range(3, 2000))


def cross_section(k, tangents, alpha):
    """Waves 0, 1, 2 from their tangents, the others from the formula."""
    total = sum((2*l + 1) * t**2 / (1 + t**2)
                for l, t in enumerate(tangents))
    return 4*pi * (total + HIGH_WAVES * alpha**2 * k**4) / k**2


def first_minimum(k, values):
    fine = np.linspace(k[0], k[-1], 20001)
    v = CubicSpline(k, values)(fine)
    i = np.argmax(np.diff(v) > 0)
    return fine[i], v[i]


# ---- integrals and the sum over partial waves
linear_integral = quad(lambda x: (x**2 - np.sin(x)**2) / x**4,
                       0, 100, limit=500)[0] + 1/100
assert abs(linear_integral - pi/3) < 1e-5
for l in (1, 2, 3):
    value = quad(lambda x: (spherical_jn(l, x) / x)**2,
                 1e-9, 100, limit=500)[0]
    assert abs(value / wave_formula(l, 1.0, 1.0) - 1) < 1e-4
wave_sum = sum((2*l + 1) * wave_formula(l, 1.0, 1.0)**2
               for l in range(1, 2000)) / pi**2
assert abs(wave_sum - 1/72) < 1e-10


# ---- solvable model V = -1/(2 (r^2+d^2)^2), alpha = 1, beta^2 = 1 + 1/d^2
def model_parameters(beta):
    d = 1 / np.sqrt(beta**2 - 1)
    return d, beta * d / np.tan(beta * pi / 2)


def model_tangent(beta, l, k):
    d, _ = model_parameters(beta)
    r0 = 1e-3
    slope = (l + 1)/r0 - (k**2 + 1/d**4) * r0 / (2*l + 3)
    return scattering_tangent(lambda r: -0.5 / (r**2 + d**2)**2,
                              l, k, r0, np.ones_like(k), slope)


beta_test = 3.5
d_test, A_test = model_parameters(beta_test)
k_test = np.array([0.002, 0.004])
A_of_k = -model_tangent(beta_test, 0, k_test) / k_test
log_term = 4/3 * A_test * k_test**2 * np.log(k_test)
linear_measured = (A_of_k - A_test - log_term) / k_test
remainder = (linear_measured - pi/3) / k_test
log_drift = abs(4/3 * A_test * np.log(2))
# a wrong linear or logarithmic coefficient would make the remainder drift
assert abs(remainder[1] - remainder[0]) < 0.15 * log_drift

k_wave = np.array([0.005])
wave_ratios = []
for l in (1, 2, 3):
    ratio = (model_tangent(beta_test, l, k_wave)
             / wave_formula(l, k_wave, 1.0))[0]
    wave_ratios.append(ratio)
    assert abs(ratio - 1) < 0.02

# running scattering length against the direct wave function
d_weak, _ = model_parameters(1.5)
k_run = 0.3
running = solve_ivp(
    lambda r, a: -(np.sin(k_run*r)/k_run - a*np.cos(k_run*r))**2
    / (r**2 + d_weak**2)**2,
    (0, 100/k_run), [0.0], method="DOP853", rtol=1e-10, atol=1e-12).y[0, -1]
direct = -model_tangent(1.5, 0, np.array([k_run]))[0] / k_run
assert abs(running - direct) < 1e-5

# approach to the minimum law as |A|/sqrt(alpha) goes to zero
law = []
for beta in (3.02, 3.01):
    A_small = model_parameters(beta)[1]
    k_law = -8 * A_small / (3*pi)
    k_grid = k_law * np.linspace(0.4, 1.8, 29)
    sigma = cross_section(k_grid, [model_tangent(beta, l, k_grid)
                                   for l in range(3)], 1.0)
    k_low, s_low = first_minimum(k_grid, sigma)
    law.append((A_small, k_low/k_law, s_low/(4*pi*A_small**2)))
for column, limit in ((1, 1.0), (2, 1/9)):
    wide = abs(law[0][column]/limit - 1)
    close = abs(law[1][column]/limit - 1)
    assert close < 0.1 and close < 0.7*wide + 1e-3

# ---- argon polarizability from Hartree-Fock in a small uniform field
diffuse = [[0, [0.025, 1]], [1, [0.022, 1]], [2, [0.06, 1]], [3, [0.15, 1]]]
mol = gto.M(atom="Ar 0 0 0", verbose=0,
            basis={"Ar": gto.basis.load("aug-cc-pvtz", "Ar") + diffuse})
z_matrix = mol.intor("int1e_r")[2]
core = scf.hf.get_hcore(mol)


def gaussian_hf(field):
    mf = scf.RHF(mol)
    mf.get_hcore = lambda *args: core + field * z_matrix
    mf.conv_tol, mf.conv_tol_grad = 1e-12, 1e-7
    energy = mf.kernel()
    return energy, -np.einsum("ij,ji", mf.make_rdm1(), z_matrix)


field = 0.002
energy_free, _ = gaussian_hf(0.0)
energy_field, dipole = gaussian_hf(field)
alpha = dipole / field
alpha_energy = -2 * (energy_field - energy_free) / field**2
assert abs(alpha_energy/alpha - 1) < 0.01


# ---- argon Hartree-Fock on a radial spectral-element grid
def radial_grid(edges, n):
    P = Legendre.basis(n - 1)
    x = np.concatenate([[-1], np.sort(P.deriv().roots().real), [1]])
    p = P(x)
    w = 2 / (n*(n - 1)*p**2)
    gap = x[:, None] - x
    np.fill_diagonal(gap, 1)
    D = p[:, None] / p / gap
    np.fill_diagonal(D, 0)
    D[0, 0], D[-1, -1] = -n*(n - 1)/4, n*(n - 1)/4
    local = D.T @ (w[:, None] * D)
    size = (len(edges) - 1)*(n - 1) + 1
    r, W, S = np.zeros(size), np.zeros(size), np.zeros((size, size))
    for e, (a, b) in enumerate(zip(edges[:-1], edges[1:])):
        part, h = slice(e*(n - 1), e*(n - 1) + n), (b - a)/2
        r[part] = a + h*(x + 1)
        W[part] += h*w
        S[part, part] += local/h
    r, W, S = r[1:], W[1:], S[1:, 1:]
    return r, W, S / np.sqrt(np.outer(W, W))


def coupling(l, L, lp):
    """Square of the 3j symbol with zero projections."""
    x, w = leggauss(10)
    return 0.5*np.sum(w * eval_legendre(l, x) * eval_legendre(L, x)
                      * eval_legendre(lp, x))


EDGES = [0, .1, .35, .8, 1.5, 2.5, 3.5, 4.5, 6, 8, 11, 14, 17, 20]
R_MATCH = float(EDGES[-1])
CHARGE = 18
OCCUPIED = {0: 3, 1: 2}


def argon_hf(n):
    r, W, S = radial_grid(EDGES, n)
    G = []
    for L in range(4):
        g = (r*np.sqrt(W))[:-1]
        M = np.outer(r**L, r**L) / R_MATCH**(2*L + 1)
        M[:-1, :-1] += (2*L + 1) * inv(
            S[:-1, :-1] + np.diag(L*(L + 1)/r[:-1]**2)) / np.outer(g, g)
        G.append(M)
    kernel = {(l, lp): sum((2*lp + 1)*coupling(l, L, lp)*G[L]
                           for L in range(abs(l - lp), l + lp + 1, 2))
              for l in range(3) for lp in OCCUPIED}

    def one_body(l):
        return S/2 + np.diag(l*(l + 1)/(2*r**2) - CHARGE/r)

    def fock(l, dens):
        shell = sum(2*(2*q + 1)*np.diag(dens[q]) for q in OCCUPIED)
        exchange = sum(kernel[l, q]*dens[q] for q in OCCUPIED)
        return one_body(l) + np.diag(G[0] @ shell) - exchange

    def occupy(H, l):
        c = eigh(H)[1][:, :OCCUPIED[l]]
        return c @ c.T

    screen = np.diag((CHARGE - 1)*(1 - np.exp(-r))/r)
    dens = {l: occupy(one_body(l) + screen, l) for l in OCCUPIED}
    for _ in range(300):
        new = {l: occupy(fock(l, dens), l) for l in OCCUPIED}
        change = max(np.abs(new[l] - dens[l]).max() for l in OCCUPIED)
        dens = {l: 0.5*(new[l] + dens[l]) for l in OCCUPIED}
        if change < 1e-9:
            break
    assert change < 1e-6
    energy = sum((2*l + 1)*np.sum(dens[l]*(one_body(l) + fock(l, dens)))
                 for l in OCCUPIED)
    rho = sum(2*(2*l + 1)*np.diag(dens[l])
              for l in OCCUPIED) / (4*pi*r**2*W)
    return r, W, [fock(l, dens) for l in range(3)], rho, energy


def polarization_potentials(r, rho):
    """Joined potential, its tail part alone, and the joining radius."""
    v_corr = np.ravel(libxc.eval_xc("LDA_C_PZ", rho, spin=0, deriv=1)[1][0])
    tail = -alpha/(2*r**4)
    i = np.argmax(tail > v_corr)
    gap0, gap1 = (tail - v_corr)[i - 1], (tail - v_corr)[i]
    r_join = r[i - 1] - gap0*(r[i] - r[i - 1])/(gap1 - gap0)
    inside = np.arange(len(r)) < i
    return (np.where(inside, v_corr, tail), np.where(inside, 0, tail), r_join)


def wave_over_slope(H, W, energy):
    """u/u' at the matching radius for the regular solution."""
    levels, c = eigh(H)
    e = np.atleast_1d(energy)
    return 0.5*np.sum(c[-1]**2/W[-1]/(levels - e[:, None]), axis=1)


def scattering_length(H, W, strength):
    B, R = wave_over_slope(H, W, 0.0)[0], R_MATCH
    if strength == 0:
        return R - B
    s = np.sqrt(strength)
    f, g = R*np.cos(s/R), R*np.sin(s/R)/s
    df = np.cos(s/R) + s/R*np.sin(s/R)
    dg = np.sin(s/R)/s - np.cos(s/R)/R
    return (B*df - f)/(B*dg - g)


r, W, F, rho, energy_grid = argon_hf(12)
assert abs(energy_grid - energy_free) < 0.02
V_full, V_tail, r_join = polarization_potentials(r, rho)
A = scattering_length(F[0] + np.diag(V_full), W, alpha)
# the step in V_tail falls between grid nodes: A_tail is good to about 0.01 bohr
A_tail = scattering_length(F[0] + np.diag(V_tail), W, alpha)
A_static = scattering_length(F[0], W, 0)
r2, W2, F2, rho2, _ = argon_hf(15)
A_fine = scattering_length(
    F2[0] + np.diag(polarization_potentials(r2, rho2)[0]), W2, alpha)
assert abs(A_fine - A) < 0.02

k = np.linspace(0.005, 0.3, 60)


def argon_tangent(l, V, strength):
    B = wave_over_slope(F[l] + np.diag(V), W, k**2/2)
    return scattering_tangent(lambda x: -strength/(2*x**4), l, k,
                              R_MATCH, B, np.ones_like(k))


tangents = [argon_tangent(l, V_full, alpha) for l in range(3)]
sigma_full = cross_section(k, tangents, alpha)
static_length = -argon_tangent(0, 0*r, 0.0)/k
# without polarization the s-wave phase has no zero in this range
assert A_static > 0 and static_length.min() > 0

length = -tangents[0]/k
known = A + pi*alpha*k/3 + 4/3*alpha*A*k**2*np.log(k)
assert abs(length[0] - known[0]) < 0.02
assert abs(tangents[1][0]/wave_formula(1, k[0], alpha) - 1) < 0.1

# two constants of the next order, taken from one low energy
i_fit = 5
D = (length - known)[i_fit]/k[i_fit]**2
A1 = (wave_formula(1, k, alpha) - tangents[1])[i_fit]/k[i_fit]**3
extended = [-k*(known + D*k**2), wave_formula(1, k, alpha) - A1*k**3,
            wave_formula(2, k, alpha)]
sigma_ext = cross_section(k, extended, alpha)
k_full, s_full = first_minimum(k, sigma_full)
k_ext, s_ext = first_minimum(k, sigma_ext)
k_zero, _ = first_minimum(k, length**2)
k_lead, s_lead = -8*A/(3*pi*alpha), 4*pi*A**2/9

print(f"integral for linear term {linear_integral:.6f}, pi/3 {pi/3:.6f}")
print(f"sum over l>=1 {wave_sum:.8f}, 1/72 {1/72:.8f}")
print(f"model alpha=1 a.u.: beta {beta_test}, d {d_test:.5f} bohr, "
      f"A {A_test:.5f} bohr")
for q, a, b, c in zip(k_test, A_of_k, linear_measured, remainder):
    print(f" k {q:.3f} /bohr: -tan(d0)/k {a:.6f} bohr, "
          f"linear coeff {b:.5f}, remainder/k^2 {c:.3f} a.u.")
print(f" change of remainder if log omitted {log_drift:.3f} a.u.")
print(f"tan(d_l)/formula at k={k_wave[0]} /bohr, l=1,2,3:",
      *[f"{x:.5f}" for x in wave_ratios])
print(f"running equation {running:.7f}, direct {direct:.7f} bohr (k=0.3)")
for a, b, c in law:
    print(f"model A {a:.5f} bohr: k_min/law {b:.4f}, "
          f"sigma_min/sigma(0) {c:.4f} (limit {1/9:.4f})")
print(f"Ar HF energy: grid {energy_grid:.5f}, Gaussian {energy_free:.5f} Ha")
print(f"Ar alpha: dipole {alpha:.4f}, energy {alpha_energy:.4f} bohr^3")
print(f"Ar joining radius {r_join:.3f} bohr")
print(f"Ar A, static exchange only {A_static:.3f} bohr")
print(f"Ar A, tail without inner correlation {A_tail:.3f} bohr")
print(f"Ar A, full model {A:.3f} bohr; finer grid {A_fine:.3f} bohr")
print(f"Ar |A|/sqrt(alpha) {abs(A)/np.sqrt(alpha):.3f}")
print(f"Ar linear coefficient pi*alpha/3 {pi*alpha/3:.3f} bohr^2")
print(f"Ar constants from k={k[i_fit]:.3f} /bohr: D {D:.2f}, "
      f"A1 {A1:.2f} bohr^3")
print(f"Ar sigma(0) {4*pi*A**2:.3f} bohr^2")
print(f"Ar s-wave zero: k {k_zero:.4f} /bohr, E {k_zero**2/2*EV:.4f} eV")
print(f"Ar s-wave zero, linear law: k {-3*A/(pi*alpha):.4f} /bohr")
for name, q, s in (("leading law", k_lead, s_lead),
                   ("extended expansion", k_ext, s_ext),
                   ("full calculation", k_full, s_full)):
    print(f"Ar minimum, {name}: k {q:.4f} /bohr, E {q*q/2*EV:.4f} eV, "
          f"sigma {s:.3f} bohr^2")
print(f"Ar full minimum sigma {s_full*BOHR**2*1e20:.4f} angstrom^2")
print("Ar table: k (/bohr), E (eV), tan d0, tan d1, tan d2, "
      "sigma full, sigma extended (bohr^2)")
for i in (0, 5, 9, 13, 19, 25, 31, 39, 59):
    print(f" {k[i]:.3f} {k[i]**2/2*EV:.4f} {tangents[0][i]:.5f} "
          f"{tangents[1][i]:.5f} {tangents[2][i]:.5f} "
          f"{sigma_full[i]:.3f} {sigma_ext[i]:.3f}")
print("all tests passed")
```

Output:

```
integral for linear term 1.047198, pi/3 1.047198
sum over l>=1 0.01388889, 1/72 0.01388889
model alpha=1 a.u.: beta 3.5, d 0.29814 bohr, A -1.04350 bohr
 k 0.002 /bohr: -tan(d0)/k -1.041371 bohr, linear coeff 1.04658, remainder/k^2 -0.309 a.u.
 k 0.004 /bohr: -tan(d0)/k -1.039192 bohr, linear coeff 1.04595, remainder/k^2 -0.312 a.u.
 change of remainder if log omitted 0.964 a.u.
tan(d_l)/formula at k=0.005 /bohr, l=1,2,3: 1.00203 0.99999 0.99996
running equation -0.9020032, direct -0.9020032 bohr (k=0.3)
model A -0.03331 bohr: k_min/law 1.0173, sigma_min/sigma(0) 0.1166 (limit 0.1111)
model A -0.01666 bohr: k_min/law 1.0092, sigma_min/sigma(0) 0.1139 (limit 0.1111)
Ar HF energy: grid -526.81751, Gaussian -526.81338 Ha
Ar alpha: dipole 10.6931, energy 10.6928 bohr^3
Ar joining radius 3.617 bohr
Ar A, static exchange only 1.496 bohr
Ar A, tail without inner correlation -0.782 bohr
Ar A, full model -1.390 bohr; finer grid -1.391 bohr
Ar |A|/sqrt(alpha) 0.425
Ar linear coefficient pi*alpha/3 11.198 bohr^2
Ar constants from k=0.030 /bohr: D -56.50, A1 8.04 bohr^3
Ar sigma(0) 24.290 bohr^2
Ar s-wave zero: k 0.1472 /bohr, E 0.2948 eV
Ar s-wave zero, linear law: k 0.1242 /bohr
Ar minimum, leading law: k 0.1104 /bohr, E 0.1657 eV, sigma 2.699 bohr^2
Ar minimum, extended expansion: k 0.1932 /bohr, E 0.5080 eV, sigma 1.134 bohr^2
Ar minimum, full calculation: k 0.1458 /bohr, E 0.2891 eV, sigma 1.067 bohr^2
Ar full minimum sigma 0.2987 angstrom^2
Ar table: k (/bohr), E (eV), tan d0, tan d1, tan d2, sigma full, sigma extended (bohr^2)
 0.005 0.0003 0.00667 0.00005 0.00001 22.336 22.336
 0.030 0.0122 0.03128 0.00180 0.00029 13.791 13.791
 0.050 0.0340 0.04110 0.00459 0.00080 8.815 8.839
 0.070 0.0667 0.04330 0.00818 0.00158 5.354 5.457
 0.100 0.1361 0.03480 0.01423 0.00324 2.363 2.659
 0.130 0.2299 0.01518 0.01992 0.00554 1.195 1.574
 0.160 0.3483 -0.01283 0.02415 0.00853 1.155 1.243
 0.200 0.5442 -0.05986 0.02598 0.01375 2.112 1.143
 0.300 1.2245 -0.20977 0.00454 0.03497 6.876 11.675
all tests passed
```
